# Shot Noise of a Strongly Disordered Interface: Fano Factor One Half

## A special case: one channel with a random barrier

Take a single channel crossed by a point barrier whose dimensionless strength is \(\gamma\). Its transmission probability is \(T=1/(1+\gamma^2)\), as Lemma 2 will show. Let the strength vary from sample to sample, uniformly over \(-R<\gamma<R\). With \(\gamma=\tan\varphi\), so that \(d\gamma=d\varphi/\cos^2\varphi\) and \(T=\cos^2\varphi\),

\[
\int_{-R}^{R}T\,d\gamma=2\arctan R,
\]
\[
\int_{-R}^{R}T^2\,d\gamma=\int_{-\arctan R}^{\arctan R}\cos^2\varphi\,d\varphi=\arctan R+\frac{R}{1+R^2}.
\]

At zero temperature the noise is governed by the Fano factor \(F=1-\sum T^2/\sum T\) (Lemma 1). Here

\[
F=\frac12-\frac{R}{2(1+R^2)\arctan R}\;\longrightarrow\;\frac12\qquad(R\to\infty).
\]

For \(R=15\) this gives \(F=0.478\). Most barriers are then nearly opaque, yet the noise stays well below the value \(F=1\) of rare, independent tunnelling events. About half the current is carried by the few barriers with \(|\gamma|<1\), whose transmission exceeds one half. A wide, strongly disordered interface can realize a similar distribution of \(\gamma\) within one sample, through the eigenvalues of a matrix.

## Setting and theorem

An interface of negligible thickness lies at \(x=0\) between two identical conductors with \(N\) propagating channels per spin. Scattering is elastic and spin-independent. The transmission eigenvalues \(T_n\) are the eigenvalues of \(t^\dagger t\), where \(t\) is the flux-normalized transmission matrix. Set \(g=\sum_nT_n\) per spin, so the conductance is \(G=(2e^2/h)g\), and let \(\tau=g/N\) be the mean transmission. Voltage and temperature are small enough for \(t\) to be independent of energy. The noise density \(S\) is one-sided and taken at low frequency, and \(F=S/(2eI)\) at zero temperature.

By Lemma 2, \(T_n=1/(1+\gamma_n^2)\), with \(\gamma_n\) the eigenvalues of a Hermitian matrix \(\Gamma\). **Strong disorder** means that their mean density has the form
\[
\nu(\gamma)=c\,p(\gamma/R),\qquad R\gg1,\qquad p(0)=1,
\]
with \(p\) bounded, integrable and continuous at zero. Sums over channels are replaced by integrals over this density, which supposes many contributing channels or an average over samples.

**Theorem.** As \(R\to\infty\), at fixed \(T>0\), the density of transmission eigenvalues tends to the Schep–Bauer form
\[
\rho(T)=\frac{g}{\pi}\,\frac{1}{T^{3/2}\sqrt{1-T}},\qquad g=\pi c,
\]
and the zero-temperature Fano factor tends to \(1/2\).

## Lemma 1: noise from counting

**Lemma 1.** If all channels incident from the left have occupation \(a(E)\) and all those from the right have \(b(E)\), then
\[
S=2G\int dE\,\big[a(1-a)+b(1-b)+F(a-b)^2\big],\qquad F=1-\frac{\sum_nT_n^2}{\sum_nT_n}.
\]

**Proof.** In the basis that diagonalizes \(t^\dagger t\), the channels scatter independently. In an energy interval \(dE\), each channel and spin receives \(dE/h\) attempts per unit time. In one attempt:

- with probability \(a(1-b)\) only the left state is filled, and one electron crosses to the right with probability \(T\);
- with probability \(b(1-a)\) only the right state is filled, and one electron crosses to the left with probability \(T\);
- if both or neither are filled, there is no net transfer, because two electrons must fill both outgoing states.

The mean transfer is \(T(a-b)\) and the mean square is \(T(a+b-2ab)\). Since
\[
a+b-2ab=a(1-a)+b(1-b)+(a-b)^2,
\]
the variance is
\[
T(a+b-2ab)-T^2(a-b)^2=T[a(1-a)+b(1-b)]+T(1-T)(a-b)^2.
\]
Over a long time \(t_0\), the charge variance is \(St_0/2\) for a one-sided density. Multiplying the variance per attempt by \(2e^2/h\), by two for spin, and summing over channels gives the formula. ∎

At zero temperature \(a=1\), \(b=0\) in a window of width \(eV\). Hence \(S=2GeVF=2eIF\), as the definition requires.

## Lemma 2: a thin sheet

**Lemma 2.** For a potential \(V(\mathbf y)\delta(x)\), where \(\mathbf y\) is the position in the plane, \(t=(1+i\Gamma)^{-1}\) with \(\Gamma\) Hermitian. Therefore \(T_n=1/(1+\gamma_n^2)\).

**Proof.** Expand the wave function in transverse modes with longitudinal wavenumbers \(k_n\). For incidence from the left, mode \(n\) is \(a_ne^{ik_nx}+b_ne^{-ik_nx}\) on the left and \(c_ne^{ik_nx}\) on the right. Continuity gives \(b_n=c_n-a_n\). Integrating the Schrödinger equation across the sheet gives the slope jump
\[
ik_nc_n-ik_n(a_n-b_n)=2ik_n(c_n-a_n)=\frac{2m}{\hbar^2}\sum_lV_{nl}c_l.
\]
Division by \(2ik_n\), with \(1/i=-i\), yields
\[
c_n+\frac{im}{\hbar^2k_n}\sum_lV_{nl}c_l=a_n.
\]

Evanescent modes have \(k_n=i\kappa_n\) and no incoming part. Let subscripts \(p\) and \(e\) denote propagating and evanescent modes, and let \(K\) be diagonal with entries \(\hbar^2\kappa_n/m\). Their equations read \((K+V_{ee})c_e=-V_{ep}c_p\). Elimination replaces \(V_{pp}\) by
\[
V_{\rm eff}=V_{pp}-V_{pe}(K+V_{ee})^{-1}V_{ep},
\]
which is again Hermitian (an isolated singular inverse corresponds to an infinite \(\gamma\)). With flux amplitudes \(\sqrt{k_n}\,a_n\) and \(\sqrt{k_n}\,c_n\), the propagating equations become \((1+i\Gamma)C=A\), where
\[
\Gamma_{nl}=\frac{m}{\hbar^2}\frac{(V_{\rm eff})_{nl}}{\sqrt{k_nk_l}}.
\]
Thus \(t=(1+i\Gamma)^{-1}\) and \(t^\dagger t=(1+\Gamma^2)^{-1}\). ∎

## Proof of the theorem

At fixed \(T>0\), the two values \(\gamma=\pm\sqrt{1/T-1}\) are finite, so \(\nu(\gamma)\to c\) at both. Differentiation gives
\[
\left|\frac{d\gamma}{dT}\right|=\frac{1}{2T^2\sqrt{1/T-1}}=\frac{1}{2T^{3/2}\sqrt{1-T}}.
\]
The two signs contribute equally:
\[
\rho(T)=2c\left|\frac{d\gamma}{dT}\right|=\frac{c}{T^{3/2}\sqrt{1-T}}.
\]

For the moments, \(p\) is bounded and \((1+\gamma^2)^{-j}\) is integrable for \(j\ge1\), so the limit may be taken under the integral:
\[
\sum_nT_n^j\to c\int_{-\infty}^{\infty}\frac{d\gamma}{(1+\gamma^2)^j}.
\]
For \(j=1\) this is \(\pi c=g\), which fixes the prefactor. The second moment can be found directly from the distribution. With \(T=\sin^2\theta\), \(dT=2\sin\theta\cos\theta\,d\theta\),
\[
\int_0^1T^2\rho\,dT=\frac g\pi\int_0^1\sqrt{\frac{T}{1-T}}\,dT
=\frac{2g}{\pi}\int_0^{\pi/2}\sin^2\theta\,d\theta=\frac g2.
\]
Hence \(F=1-\tfrac12=\tfrac12\). ∎

The same substitution gives the third moment, \((2g/\pi)\int_0^{\pi/2}\sin^4\theta\,d\theta=3g/8\).

**Remark 1: the lower cutoff.** The integral of \(\rho\) itself diverges at \(T\to0\), whereas the number of channels is finite. For a flat band \(|\gamma|<R\), the density stops at \(T_{\min}=1/(1+R^2)\), which is 0.0044 for \(R=15\). Half of these channels have \(|\gamma|>R/2\). Since \(T<1/\gamma^2\), their summed transmission is below \(2c\int_{R/2}^{\infty}d\gamma/\gamma^2=4c/R\), so for large \(R\) they contribute a vanishing share of the current and of its noise.

**Remark 2: low transmission is not enough.** The density must be nonzero at \(\gamma=0\). If the barrier has one sign and is high everywhere, no eigenvalue lies near zero, all \(T_n\) are small, and \(F\) approaches 1.

A square-lattice strip 60 sites wide, with 40 propagating channels, shows the difference. One column of random site energies between \(-30\) and \(30\) hopping energies gives \(F=0.467\) and a third moment of \(0.399g\), near the limits \(0.5\) and \(0.375g\). Site energies between 10 and 30 give mean transmission 0.0098 and \(F=0.987\).

## Approach to the limit

**Proposition 1.** If \(\nu\) is a semicircle of radius \(R\), as for a large Gaussian random Hermitian matrix, then
\[
F=\frac{1-\tau}{2-\tau}.
\]

**Proof.** Put \(\nu=(2N/\pi R^2)\sqrt{R^2-\gamma^2}\) and define \(I(s)=\int\nu\,d\gamma/(s+\gamma^2)\). With \(\gamma=R\sin\theta\), the numerator becomes
\(R^2\cos^2\theta=(s+R^2)-(s+R^2\sin^2\theta)\). Therefore
\[
I(s)=\frac{2N}{\pi R^2}\left[(s+R^2)\int_{-\pi/2}^{\pi/2}\frac{d\theta}{s+R^2\sin^2\theta}-\pi\right].
\]
The substitution \(u=\tan\theta\) turns the remaining integral into
\[
\int_{-\infty}^{\infty}\frac{du}{s+(s+R^2)u^2}=\frac{\pi}{\sqrt{s(s+R^2)}},
\]
and so
\[
I(s)=\frac{2N}{R^2}\left(\sqrt{1+R^2/s}-1\right).
\]
Let \(q=\sqrt{1+R^2}\). Then
\[
\sum_nT_n=I(1)=\frac{2N(q-1)}{q^2-1}=\frac{2N}{q+1},\qquad
\sum_nT_n^2=-I'(1)=\frac Nq.
\]
The first gives \(q=2/\tau-1\); their ratio gives \(F=1-(q+1)/(2q)=(q-1)/(2q)\). Inserting \(q\) proves the result. ∎

For small \(\tau\), \(F\simeq\frac12-\tau/4\). The flat band has \(\tau=\arctan R/R\simeq\pi/(2R)\) and \(F\simeq\frac12-1/(\pi R)=\frac12-2\tau/\pi^2\). The limit is common to both shapes, but the coefficient of the correction is not. Random \(80\times80\) matrices gave \(F=0.472\) at \(\tau=0.1\), against 0.474 from the formula.

## The diffusive conductor

A diffusive conductor is much longer than its mean free path, but short enough to avoid localization and inelastic scattering. Its transmission eigenvalues follow the Dorokhov distribution, taken here as a known property: \(T=1/\cosh^2x\), with \(x\ge0\) uniformly distributed at density \(g\) up to a large cutoff. Since \(|dT/dx|=2T\tanh x=2T\sqrt{1-T}\),
\[
\rho_{\rm diff}(T)=\frac g2\,\frac{1}{T\sqrt{1-T}}.
\]
With \(w=\tanh x\), \(dw=dx/\cosh^2x\), the first two moments are
\[
g\int_0^1dw=g,\qquad g\int_0^1(1-w^2)dw=\frac{2g}{3}.
\]
Thus \(F=1/3\). The corresponding third moment is \(g\int_0^1(1-w^2)^2dw=8g/15\).

The contrast lies in the variable that is uniform: \(\gamma\) for the interface, \(x\) for the conductor, related to the same \(T\) by \(\gamma=\sinh x\). Channels with \(T>1/2\) carry a fraction \(\frac1\pi\int_{-1}^{1}d\gamma/(1+\gamma^2)=1/2\) of the interface current. In the diffusive conductor they carry \(w=\sqrt{1-1/2}=0.707\). For these two distributions, the larger share of current in open channels goes with the lower partition noise. On the same lattice, 40 columns with site energies between \(-1\) and \(1\) hopping energy gave \(F=0.345\) and a third moment of \(0.515g\). These values depend on the length: at 80 columns, where \(g\) has fallen to about 4, they move to about 0.37 and \(0.48g\), so this narrow strip agrees with the limits only to a few hundredths.

The value \(1/3\) also follows without that distribution.

**Proposition 2.** Let elements with resistances \(R_i\) and Fano factors \(F_i\) be in series, separated by regions that make the occupation equal in all channels without changing electron energies. With \(r_i=R_i/\sum_jR_j\) and phase coherence between elements neglected,
\[
F=\frac13+\sum_ir_i^3\left(F_i-\frac13\right).
\]

**Proof.** The current fluctuation in element \(i\) is its own source \(\xi_i\) plus the response to fluctuating voltages at its ends. At low frequency all elements carry the same \(\delta I\). Multiplying each equation by \(R_i\) and adding cancels the intermediate voltages, while the outer voltage is fixed. This leaves \(\delta I=\sum_ir_i\xi_i\), so \(S=\sum_ir_i^2S_i\) for independent sources.

Current conservation at each energy makes the occupation in the bias window fall linearly with resistance from 1 to 0. Across element \(i\) it falls from \(a_i\) to \(b_i=a_i-r_i\). Lemma 1, with \(G_i=G/r_i\), gives
\[
F=\sum_ir_i\left[a_i(1-a_i)+b_i(1-b_i)+F_ir_i^2\right].
\]
Write \(h(f)=f(1-f)\), with midpoint \(m_i\) of the interval. Then
\[
\frac{r_i}{2}[h(a_i)+h(b_i)]=r_i h(m_i)-\frac{r_i^3}{4},
\]
\[
\int_{b_i}^{a_i}h\,df=r_i h(m_i)-\frac{r_i^3}{12}.
\]
The first expression is therefore smaller by \(r_i^3/6\). Twice its sum is \(2\int_0^1h\,df-\sum_ir_i^3/3=\frac13-\sum_ir_i^3/3\), and the claim follows. ∎

If a conductor is divided into many such thin elements, all \(r_i\to0\) and \(F\to1/3\), whatever their individual Fano factors. Two equal ideal interfaces give \(\frac13+\frac14\cdot\frac16=0.375\). In a simulation with a chaotic region between interfaces of \(\tau=0.1\) and \(0.3\), \(F\) was 0.395, against 0.394 from the law. The assumptions matter: in the coherent lattice strip, with the random column between 10 to 25 weakly disordered columns on each side and \(g\) of only 2 to 3, \(F\) stays near 0.47 to 0.49 where the law would give 0.37 to 0.39.

## A metal plug on nickel silicide

Consider a round pillar, 40 nm in diameter, with a dirty interface between a metal plug and NiSi, represented here by the thin-sheet model. The example illustrates the formulas; its physical limits are given at the end. The rough model inputs are an interface resistivity of \(5\times10^{-10}\ \Omega\,\mathrm{cm}^2\), a Fermi wavenumber of \(10\ \mathrm{nm}^{-1}\), and 20 nm of metal on each side with resistivity \(20\ \mu\Omega\,\mathrm{cm}\). The bias is 3 mV.

The area \(A=1.257\times10^{-11}\ \mathrm{cm}^2\) contains \(Ak_F^2/4\pi=10^4\) channels per spin. The interface resistance is \(5\times10^{-10}/1.257\times10^{-11}=39.8\ \Omega\), which corresponds to \(g=324\) and \(\tau=0.032\). The ideal distribution assigns \(2c=2g/\pi\approx206\) channels per spin to \(T>1/2\); these carry half the current. The semicircle model gives
\[
F_{\rm int}=\frac{1-0.0324}{2-0.0324}=0.492.
\]

The two layers add \(6.4\ \Omega\), so the interface holds a fraction 0.862 of the total \(46.2\ \Omega\). Treating the layers as diffusive, and assuming without a direct test that they meet its conditions, Proposition 2 gives
\[
F=0.333+0.862^3(0.492-0.333)\approx0.435.
\]
The current is \(65\ \mu\mathrm A\), and the zero-temperature noise is \(2eIF\approx9.1\times10^{-24}\ \mathrm{A^2/Hz}\).

**Finite temperature.** Let \(f_L,f_R\) be the reservoir Fermi functions and \(v=eV/k_BT_0\), with \(T_0\) the temperature. The identity \(f_R(1-f_L)=e^{-v}f_L(1-f_R)\), together with \(f_L(1-f_R)-f_R(1-f_L)=f_L-f_R\), gives
\[
\int[f_L(1-f_R)+f_R(1-f_L)]dE=eV\frac{1+e^{-v}}{1-e^{-v}}=eV\coth\frac v2.
\]
Each integral of \(f(1-f)\) equals \(k_BT_0\), so \(\int(f_L-f_R)^2dE=eV\coth(v/2)-2k_BT_0\). Lemma 1 becomes
\[
S=4k_BT_0G+2GF\left[eV\coth\frac{eV}{2k_BT_0}-2k_BT_0\right].
\]
It also holds for the series with its total \(F\): each intermediate occupation is \((1-u)f_L+uf_R\), with \(u\) the resistance fraction from the left, and its \(f(1-f)\) equals \((1-u)f_L(1-f_L)+uf_R(1-f_R)+u(1-u)(f_L-f_R)^2\). The resistance-weighted sum gives each reservoir term coefficient one; the last term repeats the zero-temperature sum.

At 4.2 K, \(v=8.3\). The thermal noise is \(5.0\times10^{-24}\) and the total \(1.2\times10^{-23}\ \mathrm{A^2/Hz}\). At 300 K and the same bias and resistance, the excess over thermal noise is only 0.05 percent of the thermal noise.

**Strong electron–electron scattering.** Suppose instead that collisions establish a local temperature \(T_e\), with no energy loss to the lattice and zero-temperature reservoirs. For an energy-independent conductance, the energy current is proportional to the drop of \(\mu^2/2+\pi^2(k_BT_e)^2/6\). This quantity must fall linearly with \(u\). With \(\mu=eV(1-u)\),
\[
\frac{\pi^2}{6}\left(\frac{k_BT_e}{eV}\right)^2=\frac{1-u}{2}-\frac{(1-u)^2}{2}=\frac{u(1-u)}2.
\]
Using the resulting Fermi functions in Lemma 1, and \(S=\sum r_i^2S_i\), gives \(F=0.516\) for the pillar. This shift of \(+0.08\) from 0.435 exceeds the shift of \(-0.06\) caused by the layers' resistance. Where this limit applies, a measured value near one half would not, by itself, establish the ideal interface distribution. The limit requires collisions faster than the escape from the layers. With the inputs above, diffusion out of a 20 nm layer takes about \(10^{-13}\) s, while the Fermi-liquid estimate \(\hbar E_F/(eV)^2\) of the collision time is about \(3\times10^{-10}\) s. This pillar is therefore on the elastic side, and 0.516 only illustrates the opposite limit.

**Relation to a real contact.** The inputs describe a resistive metal–silicide interface, not the silicide–silicon junction, whose Schottky barrier would add a different noise source. The thin sheet is an assumption, and a severe one. The semicircle used above has radius \(R=60.6\). With the free-electron mass and \(k=10\ \mathrm{nm}^{-1}\), this corresponds at normal incidence to a potential times thickness of \(\hbar^2kR/m=46\ \mathrm{eV\,nm}\). Oblique channels have smaller \(k_n\) and so need less, but for a smooth potential the requirement is still tens of eV nm, or roughly 100 eV across 0.3 nm, which no atomic layer supplies. A real interface this resistive could instead contain several disordered layers or an insulating film, and its Fano factor would have to be calculated or measured separately. For example, a uniform rectangular barrier 0.3 nm thick, with its top about 1 eV above the Fermi energy, has the same mean transmission for free electrons but gives \(F\approx0.94\). Real Fermi surfaces are not one sphere: a wavenumber of \(7\ \mathrm{nm}^{-1}\), at fixed interface resistance, moves \(F_{\rm int}\) to 0.483. A mean \(\gamma\) of half the spectral radius, with that radius fixed, gives 0.491, but a mean clearly above the radius leaves no eigenvalue near zero and brings \(F\) close to 1. The mean free path implied by the inputs is 6 nm, so a 20 nm layer is only moderately diffusive. The current density is \(5\times10^6\ \mathrm{A/cm^2}\), but the temperature rise is set by the bias. If the ends of the pillar stay at 4.2 K and no heat passes to the lattice, strong collisions between electrons would bring those beside the interface to about 6.4 K. The total noise would then rise only from \(1.19\times10^{-23}\) to \(1.20\times10^{-23}\ \mathrm{A^2/Hz}\), about one percent. At 300 K the same estimate gives a rise below 0.1 K. The movement from 0.435 to 0.516 belongs to zero-temperature reservoirs and to layers longer than the electron–electron scattering length; neither condition holds for this pillar at 4.2 K and 3 mV. The remaining values are in the numerical output.

## Table of computed values

```
Interface density: second, third moment / g = 0.5000, 0.3750
Diffusive density: second, third moment / g = 0.6667, 0.5333
Fano factor, ideal interface = 0.5000
Fano factor, diffusive conductor = 0.3333
Current share of T > 1/2, interface = 0.5000
Current share of T > 1/2, diffusive = 0.7071
Flat band R = 15: T_min = 0.00442, Fano = 0.4779
tau = 0.1: Fano formula 0.4737, random matrices 0.4720
tau = 0.5: Fano formula 0.3333, random matrices 0.3327
Lattice: width 60 sites, energy 1.0 hopping, 40 open channels
Lattice plane, V in -30..30 hopping: Fano = 0.467
  third moment / g = 0.399, g = 3.45
Lattice slab, 40 columns, V in -1..1 hopping: Fano = 0.345
  third moment / g = 0.515, g = 8.24
Lattice one-sign barrier, V in 10..30 hopping: Fano = 0.987
  mean transmission of that barrier = 0.0098
Two interfaces, tau = 0.1, 0.3: Fano law 0.3938, simulation 0.3947
Example inputs: interface resistivity = 5.0e-10 ohm cm2
  Fermi wavenumber = 10.0 1/nm; diameter = 40 nm
  layer resistivity = 20 uohm cm; each layer = 20 nm
  bias = 3.0 mV; temperature = 4.2 K
Pillar area = 1.257e-11 cm2
Channels per spin = 10000
Sharvin resistance times area = 1.622e-11 ohm cm2
Mean free path in layers = 6.08 nm
Interface resistance = 39.79 ohm; layers = 6.37 ohm
Total resistance = 46.15 ohm; interface fraction = 0.8621
Interface g per spin = 324.4; mean transmission = 0.0324
Channels per spin with T > 1/2 (ideal density) = 206.5
Gamma radius = 60.6
Fano factor of interface alone = 0.4918
Fano factor of whole pillar = 0.4348
Interface Fano for Fermi wavenumber 7 1/nm = 0.4829
Interface Fano for mean gamma of half the radius = 0.4905
Pillar Fano, strong electron-electron scattering = 0.5155
Current = 65.00 uA
Current density = 5.17e+06 A/cm2
Zero-temperature shot noise = 9.057e-24 A2/Hz
eV/(kB T) at 4.2 K = 8.29
Thermal noise at 4.2 K = 5.025e-24 A2/Hz
Total noise at 4.2 K = 1.190e-23 A2/Hz
Excess over thermal noise at 300 K = 0.049 percent
```
